## Response of the natural iteration to a change of parameters

### Model and question

A binary alloy on the fcc lattice is described by spins $\sigma=\pm1$ with a nearest-neighbour coupling $J>0$ that favours unlike neighbours. Each nearest-neighbour tetrahedron has one vertex on each of four simple cubic sublattices $a=1,\dots,4$. There are two tetrahedra per site; a bond is shared by two tetrahedra and a site by eight. One tetrahedron therefore carries the energy

$$e=\frac J2\sum_{a<b}\sigma_a\sigma_b-\frac h8M-\frac g8L,\qquad M=\sigma_1+\sigma_2+\sigma_3+\sigma_4,\quad L=\sigma_1+\sigma_2-\sigma_3-\sigma_4 .$$

Here $h$ is half the difference of the chemical potentials of the two species, and $g$ is a staggered field conjugate to L1$_0$ order.

All tetrahedra are given the same distribution $w>0$ over their 16 configurations, with six pair marginals $y_{ab}$ and four point marginals $x_a$. In the tetrahedron approximation the grand potential per site, divided by $2kT$, is

$$\phi(w)=\frac{\sum we}{kT}-S(w)+\frac12\sum_{a<b}S(y_{ab})-\frac58\sum_aS(x_a),\tag{1}$$

where $S(p)=-\sum p\ln p$. The natural iteration replaces $w$ by

$$w'=\frac1Z\,\exp\!\left(-\frac{e}{kT}\right)\prod_{a<b}y_{ab}^{1/2}\prod_ax_a^{-5/8},\tag{2}$$

with $Z$ fixed by normalisation. Its fixed points are the stationary points of (1).

**Question.** The iteration has converged to the L1$_0$ state at $kT/J$ = 1.89 and $h=g=0$. The temperature, $h$ or $g$ is changed, and the iteration is restarted from the old solution. In which direction and how far does $\phi$ move in the first step and in total, and how many steps does the relaxation take? What happens if the starting state is changed instead?

### The descent identity

Let $D(p\|q)=\sum p\ln(p/q)\ge0$ be the Kullback–Leibler divergence. In $\phi(v)$, for a trial distribution $v$, replace each pair and point entropy by its tangent at $w$. This means replacing $-\sum p\ln p$ by $-\sum p\ln q$, where $p$ and $q$ are corresponding marginals of $v$ and $w$. By (2) the resulting function is

$$B(v|w)=D(v\|w')-\ln Z=\phi(v)+R(v|w),\qquad R=\frac12\sum_{a<b}D_{ab}-\frac58\sum_aD_a,\tag{3}$$

where $D_{ab}$ and $D_a$ are the divergences $D(p\|q)$ of the pair and point marginals.

Each point belongs to three pairs, so its coefficient $5/8$ can be shared among them in portions of $5/24$. Each pair supplies two portions and keeps $1/2-10/24=1/12$:

$$R=\frac5{24}\sum_{a<b}\big[(D_{ab}-D_a)+(D_{ab}-D_b)\big]+\frac1{12}\sum_{a<b}D_{ab}.\tag{4}$$

This absorbs the point entropies into conditional entropies $S(y_{ab})-S(x_a)$. By the chain rule, $D_{ab}-D_a$ is an average divergence between conditional distributions of $\sigma_b$ given $\sigma_a$, and is non-negative. Hence $R\ge0$, and $B$ is an upper bound on $\phi$ that touches it at $v=w$ and is minimised by $v=w'$. Evaluating (3) at these two distributions and subtracting gives

$$\phi(w)-\phi(w')=D(w\|w')+R(w'|w)\ge0.\tag{5}$$

The drop vanishes if and only if $w'=w$. Since $\phi$ is bounded below, its values converge monotonically, whatever the temperature and the fields.

### Prediction by reasoning

Let $w^*$ be the old fixed point, let $\langle\cdot\rangle$ denote averages over it, and define the scalar product $(u,v)=\langle uv\rangle$. Each change adds a term $\kappa X$ to $e/kT$:

- a new temperature $T_1$ has $X=e/J$ and $\kappa=J/kT_1-J/kT$;
- a uniform field has $X=M$ and $\kappa=-h/8kT$;
- a staggered field has $X=L$ and $\kappa=-g/8kT$.

The change itself shifts $\phi(w^*)$ by $\kappa\langle X\rangle$. All drops are measured from this shifted value, at the new parameters.

Put $\delta=\kappa(X-\langle X\rangle)$ and $w=w^*(1+u)$ with $\langle u\rangle=0$. The relative changes of the marginals are $P_{ab}u$ and $P_au$, where the orthogonal projectors $P_{ab}$ and $P_a$ take conditional averages at fixed values of the indicated spins. To first order in $u$ and $\delta$, (2) becomes

$$u'=Ku-\delta,\qquad K=\frac12\sum_{a<b}P_{ab}-\frac58\sum_aP_a.\tag{6}$$

To second order,

$$R(w|w^*)=\tfrac12(u,Ku),\qquad \phi(w)-\phi(w^*)=\tfrac12\big(u,(1-K)u\big)+(\delta,u).$$

Because $R\ge0$, the symmetric operator $K$ has no negative eigenvalue. Suppose that its largest eigenvalue $\lambda$ is below 1, so that $w^*$ is a local minimum. Starting from $u_0=0$, (6) gives $u_n=-(1-K^n)(1-K)^{-1}\delta$. The drop from iterate $n$ to iterate $n+1$ and the total drop are then

$$\Delta_n=\tfrac12\big(\delta,K^{2n}(1+K)\delta\big),\qquad \Delta_{\rm tot}=\tfrac12\big(\delta,(1-K)^{-1}\delta\big).\tag{7}$$

Four predictions follow, at leading order in $\kappa$.

**Sign.** The potential falls for either sign of $\kappa$. The mean of $X$ moves by $-(\delta,K^n\delta)/\kappa$ in each step, so it approaches its final shift $-2\Delta_{\rm tot}/\kappa$ without overshoot. Heating raises the energy and cooling lowers it; positive $h$ raises the mean of $M$, and positive $g$ that of $L$.

**First step.** Since the eigenvalues of $K$ lie between 0 and 1, $\Delta_0$ lies between $\tfrac12\kappa^2\operatorname{Var}X$ and $\kappa^2\operatorname{Var}X$. The fluctuations of the old state fix it within a factor of two.

**Total and duration.** Expanding $\delta$ in eigenvectors of $K$ gives

$$1\le\frac{\Delta_{\rm tot}}{\Delta_0}\le\frac1{1-\lambda^2}.\tag{8}$$

After $n$ steps, a fraction of at most $\lambda^{2n}$ of the total drop remains.

**Symmetry.** The state $w^*$ and all three $X$ are invariant under the exchanges $1\leftrightarrow2$ and $3\leftrightarrow4$. The state is also invariant under spin reversal combined with exchange of the pairs $(1,2)$ and $(3,4)$. Under this operation $e$ and $L$ are even and $M$ is odd. As $K$ commutes with these operations, $\lambda$ may be replaced by the largest eigenvalue $\lambda_+$ or $\lambda_-$ among even or odd functions invariant under both exchanges. The amplitude of L1$_0$ order is even. If it is the slowest mode, the uniform field, which does not drive it at first order, should relax fastest.

### Calculation

Take as a starting guess $w\propto\exp[c_1L-c_2(\sigma_1\sigma_2+\sigma_3\sigma_4)-c_3(\sigma_1+\sigma_2)(\sigma_3+\sigma_4)]$ with $c_1$ = 0.859, $c_2$ = 0.3074 and $c_3$ = 0.4539. Solving $w'=w$ from this guess gives the L1$_0$ state, with $\langle L\rangle/4$ = 0.850 and $\langle e\rangle/J$ = −0.823. The variances of $e/J$, $M$ and $L$ are 0.162, 0.709 and 1.46.

Diagonalisation of $K$ gives $\lambda=\lambda_+$ = 0.9814, which confirms the premise $\lambda<1$, and $\lambda_-$ = 0.702. The upper bound in (8) is thus 27.1 for temperature and staggered field, and 1.97 for the uniform field. In the linearised iteration the remaining drop is below one hundredth of the total after at most 123 and 7 steps, respectively.

In the table, "predicted" refers to (7) and to the shift $-2\Delta_{\rm tot}/\kappa$. The "full" values use (1) without expansion, after one step of (2) for $\Delta_0$ and at the new L1$_0$ fixed point for the other two quantities.

| Change | $\Delta_0$ predicted | $\Delta_0$ full | $\Delta_{\rm tot}$ predicted | $\Delta_{\rm tot}$ full | Shift of mean $X$, predicted | Shift of mean $X$, full |
|---|---|---|---|---|---|---|
| $kT/J$ = 1.88 | 1.00 × 10⁻⁶ | 9.98 × 10⁻⁷ | 1.37 × 10⁻⁵ | 1.32 × 10⁻⁵ | −0.00972 | −0.00919 |
| $kT/J$ = 1.90 | 9.79 × 10⁻⁷ | 9.80 × 10⁻⁷ | 1.34 × 10⁻⁵ | 1.39 × 10⁻⁵ | 0.00962 | 0.0102 |
| $h/J$ = 0.1 | 2.63 × 10⁻⁵ | 2.63 × 10⁻⁵ | 5.17 × 10⁻⁵ | 5.18 × 10⁻⁵ | 0.0156 | 0.0157 |
| $g/J$ = 0.005 | 1.58 × 10⁻⁷ | 1.58 × 10⁻⁷ | 4.27 × 10⁻⁶ | 4.09 × 10⁻⁶ | 0.0258 | 0.0243 |

All signs are as predicted. The largest deviation from the prediction is 0.13 % for the first drop and 4.2 % for the total.

By (7), the ratio $\Delta_{\rm tot}/\Delta_0$ is 1.96 for the uniform field, 13.7 for a temperature change and 27.0 for the staggered field. Both fields come close to their bounds in (8). The temperature change stays further below its bound because the energy also has components along faster modes.

### Changing the starting state

Start instead from the uniform distribution, with $h=g=0$. Equation (5) still forces descent, but (2) preserves the equivalence of the sublattices and the symmetry under spin reversal, so no iterate can be ordered. The iterates have the form $w\propto\exp(b\sum_{a<b}\sigma_a\sigma_b)$ with a single coefficient $b$, which is updated by

$$b'=-\frac J{2kT}+\frac14\ln\frac{\exp(6b)+2+\exp(-2b)}{2+2\exp(-2b)}.$$

At $kT/J$ = 1.89 the disordered fixed point is $b$ = −0.360, with mean energy −0.566 $J$. Its potential exceeds that of the L1$_0$ state by 2.36 × 10⁻⁴. Monotonic descent therefore need not end at the global minimum, and the transition has to be located by comparing the two branches.

On each branch, stationarity makes $d\phi/d(1/kT)$ equal to the mean energy. The disordered branch has the higher energy, so heating closes the gap. Linear extrapolation in $1/kT$ puts the crossing at $kT/J$ = 1.893. At $kT/J$ = 1.90 it predicts $\phi_{\rm dis}-\phi_{\rm ord}$ = −4.79 × 10⁻⁴, and the two fixed points give −4.67 × 10⁻⁴. The heated L1$_0$ solution of the table thus lies above the disordered one, although it lies below the state from which the iteration was restarted.